# Starting a k point from its neighbour's bands in one dimension: test program

```python
# Rayleigh-Ritz of H(k0+q) on the periodic parts u_1..u_M of k0 (1D, local V, fixed G set).
# b = hbar^2/2m, W = (hbar/m)(p + hbar k0), E_l,u_l eigenpairs at k0, (theta,y) Ritz pairs.
# Under test: H(k0+q) = H(k0) + qW + b q^2; theta_n >= E_n(k0+q), nonincreasing in M;
# theta_n - E_n = C q^2 + D q^3 + O(q^4), C = sum_{l>M} W_ln^2/(E_l-E_n) = b(m/m*_M - m/m*);
# residual r = q Q W y; W_ln = 2ib V'_ln/(E_l-E_n); for V = -U sum exp(-kap|x-sa|):
# C -> 4f^2 a/(7 pi b K^7), |r|^2/q^2 -> 4f^2 a/(5 pi K^5), K = pi M/a, f = 2U kap|u(0)|/a;
# solver x <- x - B^-1 (H-rho) x, B = b(k+G)^2 + s, converges with rate gamma.
# Units: eV and Angstrom (A). Band indices are 0-based in code, 1-based in print.
import numpy as np
from scipy.linalg import eigh
from scipy import constants as sc

b = sc.hbar**2/(2*sc.m_e)/sc.e*1e20
a, U, kap, shift, tol = 4.0, 10.0, 1.0, 3.0, 1e-10
G = 2*np.pi/a*np.arange(-80, 81)
N = len(G)
VG = lambda g: -2*U*kap/(a*(kap**2 + g**2))
Vmat = VG(G[:, None] - G[None, :])
H = lambda k: np.diag(b*(k + G)**2) + Vmat
cache = {}
def exact(k):
    if k not in cache:
        cache[k] = eigh(H(k))
    return cache[k]
def ritz(kk, q, M):
    S = exact(kk)[1][:, :M]
    th, c = eigh(S.T @ H(kk + q) @ S)
    return th, S @ c
def measure(kk, q, M, n):
    """eigenvalue error, squared residual, sin^2 angle, overlaps with exact bands"""
    th, Y = ritz(kk, q, M)
    y = Y[:, n]
    Ek, Uk = exact(kk + q)
    ov = Uk.T @ y
    r = H(kk + q) @ y - th[n]*y
    return np.sum((Ek - Ek[n])*ov**2), r @ r, np.sum(np.delete(ov, n)**2), ov

k0, q = np.pi/(2*a), 2*np.pi/(32*a)
E, U0 = exact(k0)
Wd = 2*b*(k0 + G)
W = U0.T @ (Wd[:, None]*U0)
Ccoef = lambda M, n: np.sum(W[M:, n]**2/(E[M:] - E[n]))
def E3(M, n):
    i = np.array([l for l in range(M) if l != n], dtype=int)
    t = W[i, n]/(E[n] - E[i])
    return t @ W[np.ix_(i, i)] @ t - W[n, n]*(t @ t)
Dcoef = lambda M, n: E3(M, n) - E3(N, n)

# real-space quadrature: Fourier coefficients, force matrix elements, bound on C
xg, wg = np.polynomial.legendre.leggauss(700)
x, w = a*(xg + 1)/2, wg/2
Vx = -U*np.cosh(kap*(a/2 - x))/np.sinh(kap*a/2)
dVx = U*kap*np.sinh(kap*(a/2 - x))/np.sinh(kap*a/2)
for g in G[80:90]:
    assert abs(np.sum(w*Vx*np.exp(-1j*g*x)) - VG(g)) < 1e-10
ux = np.exp(1j*np.outer(x, G)) @ U0[:, :12]
for l in range(1, 12):
    F = np.sum(w*np.conj(ux[:, l])*dVx*ux[:, 0])
    assert abs(2j*b*F/(E[l] - E[0]) - W[l, 0]) < 1e-8
force2 = np.sum(w*dVx**2*abs(ux[:, 0])**2)
bound = lambda M: 4*b*b*force2/(E[M] - E[0])**3
for M in range(1, 41):
    assert Ccoef(M, 0) <= bound(M)

# projected matrix, variational bound, monotonicity, exact residual
for qq in (q, -0.2, 0.5):
    S = U0[:, :8]
    kp = np.diag(E[:8] + b*qq**2) + qq*W[:8, :8]
    assert abs(S.T @ H(k0 + qq) @ S - kp).max() < 1e-8
    prev = None
    for M in range(1, 13):
        th, Y = ritz(k0, qq, M)
        assert np.all(th >= exact(k0 + qq)[0][:M] - 1e-9)
        assert prev is None or np.all(th[:-1] <= prev + 1e-9)
        prev = th
        Qm = U0[:, M:]
        R = H(k0 + qq) @ Y - Y*th
        assert abs(R - qq*Qm @ (Qm.T @ (Wd[:, None]*Y))).max() < 1e-8
e_a = ritz(k0, q, 2)[0][0] - exact(k0 + q)[0][0]
assert abs(e_a - measure(k0, q, 2, 0)[0]) < 1e-9

# small-step laws from even and odd parts in q
h = 0.002
for n in (0, 1):
    for M in range(n + 1, 7):
        p, m = measure(k0, h, M, n), measure(k0, -h, M, n)
        C, D = Ccoef(M, n), Dcoef(M, n)
        assert abs((p[0] + m[0])/(2*h*h)/C - 1) < 1e-3
        assert abs((p[0] - m[0])/(2*h**3) - D) < 1e-3*(abs(D) + C)
        assert abs((p[1] + m[1])/(2*h*h)/np.sum(W[M:, n]**2) - 1) < 1e-3
        assert abs((p[2] + m[2])/(2*h*h)/np.sum(W[M:, n]**2/(E[M:] - E[n])**2) - 1) < 1e-3
hh = 0.004
inside = (abs(measure(k0, hh, 4, 0)[3][1]) + abs(measure(k0, -hh, 4, 0)[3][1]))/(2*hh*hh)
inside_f = abs(np.sum(W[4:, 1]*W[4:, 0]/(E[4:] - E[1])))/(E[1] - E[0])
assert abs(inside/inside_f - 1) < 0.02
assert abs(ritz(0.0, 0.1, 3)[0] - ritz(0.0, -0.1, 3)[0]).max() < 1e-9
assert abs(measure(k0, 0.1, 1, 0)[0]/measure(k0, -0.1, 1, 0)[0] - 1) > 1e-2

# effective masses by finite differences
hm = 0.005
im = (exact(k0 + hm)[0][0] + exact(k0 - hm)[0][0] - 2*E[0])/(2*b*hm*hm)
im2 = (ritz(k0, hm, 2)[0][0] + ritz(k0, -hm, 2)[0][0] - 2*E[0])/(2*b*hm*hm)
assert abs(im - (1 - Ccoef(1, 0)/b)) < 1e-3
assert abs(b*(im2 - im) - Ccoef(2, 0)) < 1e-3

# tail laws
u0 = abs(U0[:, 0].sum())
f = 2*U*kap*u0/a
tail, ht = {}, 0.01
for M in (20, 40):
    p, m = measure(k0, ht, M, 0), measure(k0, -ht, M, 0)
    K = np.pi*M/a
    tail[M] = ((p[0] + m[0])/(2*ht*ht), 4*f*f*a/(7*np.pi*b*K**7),
               np.sqrt((p[1] + m[1])/(2*ht*ht)), np.sqrt(4*f*f*a/(5*np.pi*K**5)))
assert abs(tail[40][0]/tail[40][1] - 1) < 0.02 and abs(tail[40][2]/tail[40][3] - 1) < 0.02
sC, sR = np.log2(tail[40][0]/tail[20][0]), np.log2(tail[40][2]/tail[20][2])
assert abs(sC + 7) < 0.1 and abs(sR + 2.5) < 0.05

# preconditioned iteration for band 1 at k0+q
kt = k0 + q
Hk, Bd, E1 = H(kt), b*(kt + G)**2 + shift, exact(kt)[0][0]
mu, v = eigh(Hk - E1*np.eye(N), np.diag(Bd))
gamma = abs(1 - mu[1:]).max()
def iterate(xv):
    hist = []
    for it in range(500):
        xv = xv/np.linalg.norm(xv)
        hx = Hk @ xv
        rho = xv @ hx
        r = hx - rho*xv
        hist.append(np.linalg.norm(r))
        if hist[-1] < tol:
            assert abs(rho - E1) < 1e-9
            return it, hist
        xv = xv - r/Bd
    raise AssertionError("no convergence")
def linear_count(xv):
    amp = v.T @ (Bd*xv)
    for it in range(500):
        res = Bd*(v[:, 1:] @ (amp[1:]*mu[1:]*(1 - mu[1:])**it))
        if np.linalg.norm(res)/(abs(amp[0])*np.linalg.norm(v[:, 0])) < tol:
            return it
def frac(hist):
    return len(hist) - 2 + np.log(hist[-2]/tol)/np.log(hist[-2]/hist[-1])
Ms, its = (1, 2, 4, 8, 16), {}
for M in Ms:
    y = ritz(k0, q, M)[1][:, 0]
    its[M] = (iterate(y)[0], linear_count(y))
    assert abs(its[M][0] - its[M][1]) <= 1
hist = iterate(U0[:, 0])[1]
rate = hist[-1]/hist[-2]
assert abs(rate/gamma - 1) < 0.02
rng = np.random.default_rng(1)
rand = sorted(iterate(rng.standard_normal(N)/Bd)[0] for _ in range(5))
assert rand[2] > its[1][0] > its[16][0]
n_big, n_small = (frac(iterate(exact(kt - d)[1][:, 0])[1]) for d in (0.02, 0.0025))
saved = np.log(8)/np.log(1/gamma)
assert abs(n_big - n_small - saved) < 0.2

print(f"b = hbar^2/2m = {b:.6f} eV A^2; a = {a} A, U = {U} eV, kappa = {kap} 1/A")
print(f"plane waves = {N}; k0 = {k0:.6f} 1/A, q = {q:.6f} 1/A")
print(f"V_0 = {VG(0.0):.4f} eV, V_(2pi/a) = {VG(2*np.pi/a):.4f} eV")
print("E_1..E_5(k0) =", " ".join(f"{e:.5f}" for e in E[:5]), "eV")
print("|W_l1|, l=1..5 =", " ".join(f"{abs(t):.5f}" for t in W[:5, 0]), "eV A")
print(f"E_1(k0+q) = {E1:.8f} eV; q|W_21|/(E_2-E_1) = {q*abs(W[1,0])/(E[1]-E[0]):.5f}")
print(f"m/m* = {im:.5f} (differences), {1-Ccoef(1,0)/b:.5f} (f-sum); m/m*_2 = {im2:.5f}")
print(f"b(m/m*_2 - m/m*) = {b*(im2-im):.5f} eV A^2")
print(f"|V'u_1|^2 = {force2:.4f} eV^2/A^2")
print("band 1:  M, C [eV A^2], D [eV A^3], bound on C [eV A^2]")
for M in Ms:
    print(f"  {M:2d} {Ccoef(M,0):.4e} {Dcoef(M,0):+.4e} {bound(M):.4e}")
print("band 1 at q:  M, error [eV], Cq^2 [eV], Cq^2+Dq^3 [eV], |r| [eV], sin(angle)")
for M in Ms:
    t, C, D = measure(k0, q, M, 0), Ccoef(M, 0), Dcoef(M, 0)
    print(f"  {M:2d} {t[0]:.4e} {C*q*q:.4e} {C*q*q+D*q**3:.4e} {t[1]**.5:.4e} {t[2]**.5:.4e}")
print(f"error M=4 at q = {measure(k0,q,4,0)[0]*sc.e*1e7:.4e} erg")
print("M=4:  step [1/A], band 1 error, Cq^2, band 2 error, Cq^2 [eV]")
for s in (0.25, 0.5, 1, 2, 4):
    d = s*q
    print(f"  {d:.5f} {measure(k0,d,4,0)[0]:.4e} {Ccoef(4,0)*d*d:.4e}"
          f" {measure(k0,d,4,1)[0]:.4e} {Ccoef(4,1)*d*d:.4e}")
print(f"M=4 overlap with band 2 / q^2 = {inside:.4e} A^2, formula {inside_f:.4e} A^2")
print(f"|u_1(0)| = {u0:.5f}, f = {f:.5f} eV/A^2")
print("tail:  M, C measured, C law [eV A^2], |r|/q measured, law [eV A]")
for M in (20, 40):
    print(f"  {M} " + " ".join(f"{t:.4e}" for t in tail[M]))
print(f"slopes from M=20 to 40: C {sC:.3f}, residual {sR:.3f}")
print(f"solver: s = {shift} eV, tol = {tol:.0e} eV, mu_min = {mu[1]:.4f}, mu_max = {mu[-1]:.4f}")
print(f"gamma = {gamma:.4f}, measured final ratio (M=1) = {rate:.4f}")
print("iterations  M: actual (linear model) =",
      ", ".join(f"{M}: {its[M][0]} ({its[M][1]})" for M in Ms))
print("iterations, five damped random starts =", rand)
print(f"M=1 fractional counts: step 0.02 1/A {n_big:.2f}, step 0.0025 1/A {n_small:.2f}")
print(f"saved = {n_big-n_small:.2f}, ln8/ln(1/gamma) = {saved:.2f}")
print("all assertions hold")
```

Output:

```
b = hbar^2/2m = 3.809982 eV A^2; a = 4.0 A, U = 10.0 eV, kappa = 1.0 1/A
plane waves = 161; k0 = 0.392699 1/A, q = 0.049087 1/A
V_0 = -5.0000 eV, V_(2pi/a) = -1.4420 eV
E_1..E_5(k0) = -5.01393 0.62239 9.78216 23.83475 42.61771 eV
|W_l1|, l=1..5 = 2.17876 3.22160 1.36630 0.54287 0.29738 eV A
E_1(k0+q) = -4.90299291 eV; q|W_21|/(E_2-E_1) = 0.02806
m/m* = 0.48024 (differences), 0.48027 (f-sum); m/m*_2 = 0.51666
b(m/m*_2 - m/m*) = 0.13876 eV A^2
|V'u_1|^2 = 35.4089 eV^2/A^2
band 1:  M, C [eV A^2], D [eV A^3], bound on C [eV A^2]
   1 1.9801e+00 +3.3075e+00 1.1482e+01
   2 1.3875e-01 -3.8872e-02 6.3471e-01
   4 2.3725e-03 -1.6589e-04 1.9025e-02
   8 2.2806e-05 +6.8748e-06 4.1979e-04
  16 1.8551e-07 +8.4274e-08 7.8483e-06
band 1 at q:  M, error [eV], Cq^2 [eV], Cq^2+Dq^3 [eV], |r| [eV], sin(angle)
   1 5.1974e-03 4.7713e-03 5.1625e-03 1.7475e-01 3.1114e-02
   2 3.3049e-04 3.3434e-04 3.2974e-04 7.5359e-02 4.5130e-03
   4 5.7125e-06 5.7166e-06 5.6970e-06 1.8096e-02 3.2665e-04
   8 5.5900e-08 5.4952e-08 5.5765e-08 3.4689e-03 1.6760e-05
  16 4.5805e-10 4.4699e-10 4.5696e-10 6.2282e-04 7.6669e-07
error M=4 at q = 9.1524e-18 erg
M=4:  step [1/A], band 1 error, Cq^2, band 2 error, Cq^2 [eV]
  0.01227 3.5704e-07 3.5729e-07 8.9365e-08 9.2204e-08
  0.02454 1.4277e-06 1.4292e-06 3.4607e-07 3.6882e-07
  0.04909 5.7125e-06 5.7166e-06 1.2924e-06 1.4753e-06
  0.09817 2.2957e-05 2.2866e-05 4.4146e-06 5.9010e-06
  0.19635 9.4027e-05 9.1466e-05 1.1271e-05 2.3604e-05
M=4 overlap with band 2 / q^2 = 2.0865e-04 A^2, formula 2.0863e-04 A^2
|u_1(0)| = 1.39437, f = 6.97183 eV/A^2
tail:  M, C measured, C law [eV A^2], |r|/q measured, law [eV A]
  20 3.9069e-08 3.9337e-08 7.1784e-03 7.1953e-03
  40 3.0682e-10 3.0732e-10 1.2707e-03 1.2720e-03
slopes from M=20 to 40: C -6.992, residual -2.498
solver: s = 3.0 eV, tol = 1e-10 eV, mu_min = 0.6983, mu_max = 1.0000
gamma = 0.3017, measured final ratio (M=1) = 0.3017
iterations  M: actual (linear model) = 1: 18 (18), 2: 16 (16), 4: 13 (13), 8: 9 (9), 16: 5 (5)
iterations, five damped random starts = [18, 20, 22, 22, 22]
M=1 fractional counts: step 0.02 1/A 17.15, step 0.0025 1/A 15.43
saved = 1.72, ln8/ln(1/gamma) = 1.74
all assertions hold
```
